# Why Separately Averaged Green Functions Underestimate Transmission Through a Disordered Interface Site: a program that tests the result

```python
"""
Result under test: for one interface site with random energy and fixed lead
couplings, the transmission built from separately averaged Green functions,
  T_sep = gL*gR*|<G>|^2,
is below the true average <T> = gL*gR*<|G|^2>, with T_sep/<T> = g/(g+g_dis).
Symbols: gL, gR = coupling widths to metal and semiconductor, g = gL+gR;
a, b = the two site energies, c = probability of b; G = retarded Green function;
g_dis = -2 Im(disorder self-energy). Energies in eV from the Fermi level.
Transmission is per spin. Barrier estimates use WKB
without a prefactor and a parabolic barrier with full depletion. The image-force
case lowers the whole barrier by the peak value, which overstates gR and T.
The thermal case with varying gR multiplies the WKB factor by the square-root
band-edge factor of a lead without a barrier, which also overstates T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

a, b, c = -0.10, 0.15, 0.40
gL, gR = 0.20, 0.01
g = gL + gR
delta = b - a
probs = np.array([1 - c, c])
levels = np.array([a, b])


def green(E, level, width):
    return 1 / (E - level + 0.5j * width)


def both_transmissions(E, left=gL, right=gR):
    """True average and separately averaged transmission."""
    Ga, Gb = green(E, a, left + right), green(E, b, left + right)
    true = left * right * ((1 - c) * abs(Ga)**2 + c * abs(Gb)**2)
    separate = left * right * abs((1 - c) * Ga + c * Gb)**2
    return true, separate


def scatter(level, left, right, hop=1.0):
    """Wave matching at the centre of the band of two chains; returns r, t."""
    vL, vR = np.sqrt(left * hop / 2), np.sqrt(right * hop / 2)
    ph = 1j  # exp(ik) at k = pi/2, lead energy zero
    # unknowns: r, site amplitude, t; one Schroedinger equation per row
    M = np.array([[hop * ph, vL, 0],
                  [vL, -level, vR],
                  [0, vR, hop * ph]], dtype=complex)
    rhs = np.array([-hop / ph, -vL, 0], dtype=complex)
    r, _, t = np.linalg.solve(M, rhs)
    return r, t


# ---- Green functions against scattering waves --------------------------
Gs = green(0.0, levels, g)
Gmean = probs @ Gs
T_true, T_sep = both_transmissions(0.0)
waves = np.array([scatter(e, gL, gR) for e in levels])
r_mean, t_mean = probs @ waves
T_each = abs(waves[:, 1])**2
assert np.allclose(np.sum(abs(waves)**2, axis=1), 1, atol=1e-12)
assert np.allclose(T_each, gL * gR * abs(Gs)**2, rtol=1e-10)
assert np.isclose(probs @ T_each, T_true, rtol=1e-10)
assert np.isclose(abs(t_mean)**2, T_sep, rtol=1e-10)

# ---- disorder self-energy, ratio, lost flux and vertex correction ------
m = (1 - c) * a + c * b
m_swap = c * a + (1 - c) * b


def disorder_width(E):
    return c * (1 - c) * delta**2 * g / ((E - m_swap)**2 + g**2 / 4)


for E in np.linspace(-0.6, 0.6, 25):
    Gavg = probs @ green(E, levels, g)
    sigma = E + 0.5j * g - m - 1 / Gavg
    assert np.isclose(-2 * sigma.imag, disorder_width(E), rtol=1e-9)
    sigma_formula = c * (1 - c) * delta**2 / (E + 0.5j * g - m_swap)
    assert np.isclose(sigma, sigma_formula, rtol=1e-9)
    tw = np.array([scatter(e - E, gL, gR)[1] for e in levels])
    full, mean_wave = probs @ abs(tw)**2, abs(probs @ tw)**2
    assert full > mean_wave
    assert np.isclose(mean_wave / full, g / (g + disorder_width(E)), rtol=1e-9)
g_dis = disorder_width(0.0)
sigma0 = c * (1 - c) * delta**2 / (0.5j * g - m_swap)
lost = 1 - abs(r_mean)**2 - abs(t_mean)**2
assert np.isclose(lost, gL * g_dis * abs(Gmean)**2, rtol=1e-9)
diffuse_T = probs @ abs(waves[:, 1] - t_mean)**2
diffuse_R = probs @ abs(waves[:, 0] - r_mean)**2
assert np.isclose(diffuse_T, lost * gR / g, rtol=1e-9)
assert np.isclose(diffuse_R, lost * gL / g, rtol=1e-9)
vertex = g_dis * gR / g
T_vertex = gL * (gR + vertex) * abs(Gmean)**2
assert np.isclose(T_vertex, probs @ T_each, rtol=1e-9)
dos_true = probs @ (-Gs.imag / np.pi)
dos_waves = (probs @ T_each) * g / (2 * np.pi * gL * gR)
assert np.isclose(dos_true, dos_waves, rtol=1e-9)

# ---- many independent parallel sites: outgoing transverse modes --------
n_sites = 1000
is_b = np.arange(n_sites) < round(c * n_sites)
np.random.default_rng(4).shuffle(is_b)
t_sites = np.where(is_b, waves[1, 1], waves[0, 1])
mode_T = abs(np.fft.fft(t_sites) / n_sites)**2
assert np.isclose(mode_T[0], T_sep, rtol=1e-9)
assert np.isclose(mode_T[1:].sum(), T_true - T_sep, rtol=1e-9)

# ---- worst energy and energy-integrated ratio --------------------------


def ratio_at(E):
    full, separate = both_transmissions(E)
    return separate / full


worst = minimize_scalar(ratio_at, bounds=(-0.3, 0.4), method="bounded",
                        options={"xatol": 1e-9})
worst_formula = g**2 / (g**2 + 4 * c * (1 - c) * delta**2)
assert abs(worst.x - m_swap) < 1e-5  # flat minimum limits the position
assert np.isclose(worst.fun, worst_formula, rtol=1e-8)
areas = [quad(lambda th: both_transmissions(0.1 * np.tan(th))[i]
              * 0.1 / np.cos(th)**2, -np.pi / 2, np.pi / 2, limit=200)[0]
         for i in (0, 1)]
area_ratio = areas[1] / areas[0]
area_formula = 1 - 2 * c * (1 - c) * delta**2 / (delta**2 + g**2)
assert np.isclose(area_ratio, area_formula, rtol=1e-6)

# ---- random couplings can reverse the sign -----------------------------
couplings = [(0.20, 0.02), (0.02, 0.20)]
rc_true = np.mean([abs(scatter(0.0, *p)[1])**2 for p in couplings])
rc_G = np.mean([green(0.0, 0.0, sum(p)) for p in couplings])
rc_sep = np.prod(np.mean(couplings, axis=0)) * abs(rc_G)**2
assert rc_sep > rc_true

# ---- silicon side: filling, channels and depletion barrier -------------
q, hbar, m0 = const.e, const.hbar, const.m_e
temp, doping, barrier, eps_r = 300.0, 1e26, 0.65, 11.7
mt, ml = 0.19, 0.92
kT = const.k * temp / q
eps = eps_r * const.epsilon_0
m_dos = (mt**2 * ml)**(1 / 3)


def electron_density(mu):
    integral = quad(lambda x: np.sqrt(x) * expit(mu / kT - x), 0, 60)[0]
    return 6 * (2 * m_dos * m0 * kT * q / hbar**2)**1.5 * integral / (2 * np.pi**2)


mu = brentq(lambda x: electron_density(x) / doping - 1, -0.2, 0.5)
channels = (2 * mt + 4 * np.sqrt(mt * ml)) * m0 * mu * q / (2 * np.pi * hbar**2)
site_density = 1e17
assert site_density < channels


def depletion_width(height):
    return np.sqrt(2 * eps * (height + mu) / (q * doping))


def tunnel(E, mass=mt, height=barrier):
    """WKB factor through the parabolic depletion barrier."""
    V, e = height + mu, E + mu
    integral = 0.5 * (np.sqrt(V - e) - e / np.sqrt(V)
                      * np.log((np.sqrt(V) + np.sqrt(V - e)) / np.sqrt(e)))
    k_unit = np.sqrt(2 * mass * m0 * q) / hbar
    return np.exp(-2 * depletion_width(height) * k_unit * integral)


V0, W0 = barrier + mu, depletion_width(barrier)
# position is scaled by the depletion width, so the integral is of order one
# and the absolute tolerance of the integrator is meaningful
scaled_action = quad(lambda s: np.sqrt(max(V0 * (1 - s)**2 - mu, 0)),
                     0, 1 - np.sqrt(mu / V0), limit=200)[0]
action = 2 * W0 * np.sqrt(2 * mt * m0 * q) / hbar * scaled_action
assert np.isclose(np.exp(-action), tunnel(0.0), rtol=1e-5, atol=0)
field = 2 * V0 / W0
lowering = np.sqrt(q * field / (4 * np.pi * eps))
gR_heavy = gR * tunnel(0.0, mass=ml) / tunnel(0.0)
gR_image = gR * tunnel(0.0, height=barrier - lowering) / tunnel(0.0)
heavy = both_transmissions(0.0, right=gR_heavy)
image = both_transmissions(0.0, right=gR_image)

# ---- thermal smearing, without and with energy-dependent coupling ------


def thermal(E, right):
    weight = 1 / (4 * kT * np.cosh(E / (2 * kT))**2)
    return [trapezoid(weight * y, E) for y in both_transmissions(E, right=right)]


E_wide = np.linspace(-0.8, 0.8, 20001)
smear = thermal(E_wide, gR)
E_band = np.linspace(-mu + 1e-7, 0.6, 40001)
gR_band = gR * np.sqrt((E_band + mu) / mu) * tunnel(E_band) / tunnel(0.0)
band = thermal(E_band, gR_band)
assert smear[1] < smear[0] and band[1] < band[0]

# ---- two neighbouring sites with hopping and partly shared leads -------
side_hop, overlap = 0.02, 0.20
shared = np.array([[1, overlap], [overlap, 1]])
GL2, GR2 = gL * shared, gR * shared
configs = [(probs[i] * probs[j], np.linalg.inv(
    0.5j * (GL2 + GR2) - np.array([[levels[i], side_hop],
                                   [side_hop, levels[j]]])))
    for i in (0, 1) for j in (0, 1)]
G2 = sum(p * G for p, G in configs)


def caroli(G):
    return np.trace(GL2 @ G @ GR2 @ G.conj().T).real / 2


pair_true = sum(p * caroli(G) for p, G in configs)
pair_sep = caroli(G2)
CL, CR = np.linalg.cholesky(GL2), np.linalg.cholesky(GR2)
deficit = sum(p * np.linalg.norm(CL.T @ (G - G2) @ CR)**2 for p, G in configs) / 2
assert np.isclose(pair_true - pair_sep, deficit, rtol=1e-9) and deficit > 0

# ---- interaction threshold and contact resistivity ---------------------
U_limit = np.pi / (-Gs.imag)
quantum = 2 * q**2 / const.h


def resistivity(T):
    return 1e4 / (quantum * T * site_density)  # ohm cm2


print(f"Site energies a, b: {a:.2f}, {b:.2f} eV; probability of b: {c:.2f}")
print(f"Couplings gL, gR, total g: {gL:.2f}, {gR:.2f}, {g:.2f} eV")
print(f"G for energy a: {Gs[0]:.4f} 1/eV")
print(f"G for energy b: {Gs[1]:.4f} 1/eV")
print(f"Averaged G: {Gmean:.4f} 1/eV")
print(f"|G|^2 for a, b: {abs(Gs[0])**2:.3f}, {abs(Gs[1])**2:.3f} 1/eV^2")
print(f"Average of |G|^2: {probs @ abs(Gs)**2:.3f} 1/eV^2")
print(f"|averaged G|^2: {abs(Gmean)**2:.3f} 1/eV^2")
print(f"Transmission for a, b: {T_each[0]:.5f}, {T_each[1]:.5f}")
print(f"True average transmission: {T_true:.5f}")
print(f"Separately averaged transmission: {T_sep:.5f}")
print(f"Missing (diffuse) transmission: {diffuse_T:.5f}")
print(f"Ratio separate/true: {T_sep / T_true:.4f}")
print(f"Mean energy m, swapped mean m': {m:.3f}, {m_swap:.3f} eV")
print(f"Disorder self-energy: {sigma0:.4f} eV")
print(f"Disorder width g_dis: {g_dis:.4f} eV")
print(f"Vertex correction to gR: {vertex:.5f} eV")
print(f"Transmission with vertex correction: {T_vertex:.5f}")
print(f"Averaged site density of states: {dos_true:.4f} 1/eV per spin")
print(f"Mean-wave reflection: {abs(r_mean)**2:.5f}")
print(f"Flux lost by mean wave: {lost:.5f}")
print(f"Diffuse reflection: {diffuse_R:.5f}")
print(f"Parallel sites: {n_sites}; same-mode T: {mode_T[0]:.5f}")
print(f"Parallel sites, other-mode T: {mode_T[1:].sum():.5f}")
print(f"Worst energy: {worst.x:.3f} eV; ratio there: {worst.fun:.4f}")
print(f"Energy-integrated ratio: {area_ratio:.4f}")
print(f"Random-coupling case, (gL, gR): {couplings} eV, level 0 eV")
print(f"Random-coupling true, separate T: {rc_true:.4f}, {rc_sep:.4f}")
print(f"Site density: {site_density / 1e4:.1e} 1/cm2")
print(f"Silicon channel density: {channels / 1e4:.2e} 1/cm2 per spin")
print(f"Contact resistivity, true: {resistivity(T_true):.3e} ohm cm2")
print(f"Contact resistivity, separate: {resistivity(T_sep):.3e} ohm cm2")
print(f"Temperature: {temp:.0f} K; kT: {kT:.4f} eV")
print(f"Doping: {doping / 1e6:.1e} 1/cm3; barrier: {barrier:.2f} eV")
print(f"Relative permittivity: {eps_r:.1f}; masses: {mt:.2f}, {ml:.2f} m_e")
print(f"Fermi level above silicon band edge: {mu:.4f} eV")
print(f"Depletion width: {W0 * 1e9:.2f} nm; peak field: {field / 1e8:.2f} MV/cm")
print(f"WKB factor, light mass: {tunnel(0.0):.3e}")
print(f"WKB factor, heavy mass: {tunnel(0.0, mass=ml):.3e}")
print(f"gR divided by light-mass WKB factor: {gR / tunnel(0.0):.3f} eV")
print(f"Heavy-mass gR: {gR_heavy:.3e} eV; true T: {heavy[0]:.3e}")
print(f"Heavy-mass ratio: {heavy[1] / heavy[0]:.4f}")
print(f"Whole barrier lowered by image-force peak: {lowering:.3f} eV; overstated gR: {gR_image:.4f} eV")
print(f"Whole barrier lowered, overstated T: {image[0]:.4f}; ratio: {image[1] / image[0]:.4f}")
print(f"Thermal, fixed couplings, true T: {smear[0]:.5f}")
print(f"Thermal, fixed couplings, ratio: {smear[1] / smear[0]:.4f}")
print(f"Thermal, band edge and tunnelling, true T: {band[0]:.5f}")
print(f"Thermal, band edge and tunnelling, ratio: {band[1] / band[0]:.4f}")
print(f"Neighbour Hamiltonian matrix element: {side_hop:.2f} eV; lead overlap: {overlap:.2f}")
print(f"Two-site true T per site: {pair_true:.5f}")
print(f"Two-site ratio: {pair_sep / pair_true:.4f}")
print(f"Zero-temperature mean-field local-moment threshold U for a, b: {U_limit[0]:.3f}, {U_limit[1]:.3f} eV")
print("success")
```

It prints:

```
Site energies a, b: -0.10, 0.15 eV; probability of b: 0.40
Couplings gL, gR, total g: 0.20, 0.01, 0.21 eV
G for energy a: 4.7562-4.9941j 1/eV
G for energy b: -4.4743-3.1320j 1/eV
Averaged G: 1.0640-4.2492j 1/eV
|G|^2 for a, b: 47.562, 29.828 1/eV^2
Average of |G|^2: 40.469 1/eV^2
|averaged G|^2: 19.188 1/eV^2
Transmission for a, b: 0.09512, 0.05966
True average transmission: 0.08094
Separately averaged transmission: 0.03838
Missing (diffuse) transmission: 0.04256
Ratio separate/true: 0.4741
Mean energy m, swapped mean m': 0.000, 0.050 eV
Disorder self-energy: -0.0555-0.1165j eV
Disorder width g_dis: 0.2329 eV
Vertex correction to gR: 0.01109 eV
Transmission with vertex correction: 0.08094
Averaged site density of states: 1.3526 1/eV per spin
Mean-wave reflection: 0.06783
Flux lost by mean wave: 0.89379
Diffuse reflection: 0.85123
Parallel sites: 1000; same-mode T: 0.03838
Parallel sites, other-mode T: 0.04256
Worst energy: 0.050 eV; ratio there: 0.4236
Energy-integrated ratio: 0.7186
Random-coupling case, (gL, gR): [(0.2, 0.02), (0.02, 0.2)] eV, level 0 eV
Random-coupling true, separate T: 0.3306, 1.0000
Site density: 1.0e+13 1/cm2
Silicon channel density: 2.80e+13 1/cm2 per spin
Contact resistivity, true: 1.595e-08 ohm cm2
Contact resistivity, separate: 3.363e-08 ohm cm2
Temperature: 300 K; kT: 0.0259 eV
Doping: 1.0e+20 1/cm3; barrier: 0.65 eV
Relative permittivity: 11.7; masses: 0.19, 0.92 m_e
Fermi level above silicon band edge: 0.0652 eV
Depletion width: 3.04 nm; peak field: 4.70 MV/cm
WKB factor, light mass: 1.113e-02
WKB factor, heavy mass: 5.032e-05
gR divided by light-mass WKB factor: 0.898 eV
Heavy-mass gR: 4.519e-05 eV; true T: 3.823e-04
Heavy-mass ratio: 0.4546
Whole barrier lowered by image-force peak: 0.241 eV; overstated gR: 0.0618 eV
Whole barrier lowered, overstated T: 0.3981; ratio: 0.5669
Thermal, fixed couplings, true T: 0.08614
Thermal, fixed couplings, ratio: 0.5081
Thermal, band edge and tunnelling, true T: 0.09990
Thermal, band edge and tunnelling, ratio: 0.4932
Neighbour Hamiltonian matrix element: 0.02 eV; lead overlap: 0.20
Two-site true T per site: 0.07912
Two-site ratio: 0.4719
Zero-temperature mean-field local-moment threshold U for a, b: 0.629, 1.003 eV
success
```
